# Relaxed layers and species balance in dynamic sputter simulations: test program

```python
# RESULT UNDER TEST: a layered target bombarded in a binary-collision simulation
# keeps the density belonging to its composition if each layer relaxes to
#   thickness h_i = sum_j v_j a_ij,
# while the total amount of every species j changes only by arrival and emission.
# a_ij: areal density (atoms/nm^2) of species j in layer i; v_j: atomic volume (nm^3).
# Species 0 is oxygen (the projectile), species 1 is titanium (the target).
# Lengths are in nm, energies in eV, fluence in O atoms/nm^2 (1/nm^2 = 1e14/cm^2).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

Z = np.array([8.0, 22.0])
MASS = np.array([15.999, 47.867])                 # atomic mass units
RHO_TI, RHO_OXIDE, RHO_LIGHT = 4.5, 4.2, 3.9      # g/cm^3, rough typical values


def volume_per_formula(mass_u, rho):
    return mass_u * sc.atomic_mass / (rho * 1e3) * 1e27


V_TI = volume_per_formula(MASS[1], RHO_TI)
M_TIO2 = MASS[1] + 2 * MASS[0]
V_O = (volume_per_formula(M_TIO2, RHO_OXIDE) - V_TI) / 2
V_O_LIGHT = (volume_per_formula(M_TIO2, RHO_LIGHT) - V_TI) / 2
VOL = np.array([V_O, V_TI])
ENERGY = 1000.0                                   # per oxygen atom
BINDING = np.array([5.0, 5.0])                    # surface barriers, rough
FLUENCE = 100.0
H0 = 0.5                                          # nominal layer thickness
DEPTH = 20.0                                      # initial target thickness

# ---------- elastic scattering in reduced units ----------
KRC_C = np.array([0.190945, 0.473674, 0.335381])
KRC_D = np.array([0.278544, 0.637174, 1.919249])


def krc(r):
    return sum(c * np.exp(-d * r) for c, d in zip(KRC_C, KRC_D))


def scatter(eps, b, screening):
    """sin^2(theta/2) for reduced energy eps and reduced impact parameter b."""
    eps, b = np.broadcast_arrays(np.asarray(eps, float), np.asarray(b, float))
    lo = np.full(eps.shape, np.log(1e-6))
    hi = np.full(eps.shape, np.log(1e7))
    for _ in range(70):
        mid = (lo + hi) / 2
        r = np.exp(mid)
        inside = 1 - screening(r) / (eps * r) - (b / r) ** 2 < 0
        lo = np.where(inside, mid, lo)
        hi = np.where(inside, hi, mid)
    closest = np.exp(hi)
    nodes, weights = np.polynomial.legendre.leggauss(48)
    total = np.zeros(eps.shape)
    for x, wt in zip(nodes, weights):
        t = np.pi / 4 * (x + 1)
        r = closest / np.cos(t)
        g = 1 - screening(r) / (eps * r) - (b / r) ** 2
        total += wt * np.pi / 4 * np.sin(t) / np.sqrt(np.maximum(g, 1e-30))
    theta = np.pi - 2 * b / closest * total
    return np.sin(theta / 2) ** 2


# Coulomb scattering has a closed form
coulomb_error = abs(float(scatter(0.5, 1.3, lambda r: 1.0 + 0 * r))
                    - 1 / (1 + 4 * 0.5**2 * 1.3**2))
assert coulomb_error < 1e-7


# Screened scattering against direct integration of the relative motion
def motion(_, y, eps=0.02):
    r = np.hypot(y[0], y[1])
    slope = -np.sum(KRC_C * KRC_D * np.exp(-KRC_D * r))
    dv = (slope / r - krc(r) / r**2) / eps
    return [y[2], y[3], -dv * y[0] / r, -dv * y[1] / r]


path = solve_ivp(motion, (0, 110), [-60, 3.0, np.sqrt(2), 0],
                 method="DOP853", rtol=1e-10, atol=1e-11)
vx, vy = path.y[2, -1], path.y[3, -1]
orbit_s2 = (1 - vx / np.hypot(vx, vy)) / 2
integral_s2 = float(scatter(0.02, 3.0, krc))
assert abs(orbit_s2 - integral_s2) < 1e-5

# The fine step in b resolves near head-on collisions at high reduced energy
LOG0, DLOG, N_LOG = np.log(1e-5), 0.1, 140
DB, N_B = 0.025, 641
log_grid = LOG0 + DLOG * np.arange(N_LOG)
b_grid = DB * np.arange(N_B)
TABLE = scatter(np.exp(log_grid)[:, None], b_grid[None, :], krc)


def lookup(eps, b):
    x = np.clip((np.log(np.maximum(eps, 1e-12)) - LOG0) / DLOG, 0, N_LOG - 1.001)
    y = np.clip(b / DB, 0, N_B - 1.001)
    i, j = x.astype(int), y.astype(int)
    x, y = x - i, y - j
    return ((1 - x) * ((1 - y) * TABLE[i, j] + y * TABLE[i, j + 1])
            + x * ((1 - y) * TABLE[i + 1, j] + y * TABLE[i + 1, j + 1]))


rng_test = np.random.default_rng(4)
eps_test = np.exp(rng_test.uniform(np.log(3e-5), 0, 500))
b_test = rng_test.uniform(0, 14, 500)
table_error = np.max(np.abs(lookup(eps_test, b_test)
                            - scatter(eps_test, b_test, krc)))
assert table_error < 4e-3          # bilinear interpolation

# ---------- pair constants: [moving species, struck species] ----------
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
Z1, Z2 = Z[:, None], Z[None, :]
M1, M2 = MASS[:, None], MASS[None, :]
SCREEN = (9 * np.pi**2 / 128) ** (1 / 3) * BOHR / (Z1**0.5 + Z2**0.5) ** (2 / 3)
TO_EPS = M2 / (M1 + M2) * SCREEN / (Z1 * Z2 * E2)
GAMMA = 4 * M1 * M2 / (M1 + M2) ** 2
SPEED = np.sqrt(2 * sc.e / (M1 * sc.atomic_mass)) / (sc.alpha * sc.c)
K_EL = (8 * np.pi * E2 * BOHR * Z1 ** (7 / 6) * Z2
        / (Z1 ** (2 / 3) + Z2 ** (2 / 3)) ** 1.5 * SPEED)


def cascade(a, n_ions, binding, rng):
    """Fly ions and recoils in a frozen target; return integer atom moves."""
    h = a @ VOL
    edges = np.cumsum(h)
    frac = a / a.sum(axis=1, keepdims=True)
    dens = a.sum(axis=1) / h

    def layer(depth):
        return np.minimum(np.searchsorted(edges, depth), len(a) - 1)

    cut = binding.min()
    net = np.zeros(a.shape)
    sputtered = np.zeros((n_ions, 2))
    reflected = 0
    s = np.zeros(n_ions, int)
    E = np.full(n_ions, ENERGY + binding[0])
    z = -dens[0] ** (-1 / 3) * rng.random(n_ions)
    u = np.tile([0.0, 0.0, 1.0], (n_ions, 1))
    ion = np.ones(n_ions, bool)
    hist = np.arange(n_ions)
    supplied, spent, kin_error = E.sum(), 0.0, 0.0
    while E.size:
        i = layer(z)
        lam = dens[i] ** (-1 / 3)
        z = z + lam * u[:, 2]
        loss = lam * dens[i] * (frac[i] * K_EL[s]).sum(axis=1) * np.sqrt(E)
        loss = np.minimum(loss, E)
        E = E - loss
        spent += loss.sum()
        above = z < 0
        leave = above & (E * u[:, 2] ** 2 > binding[s])
        rec = leave & ~ion
        np.add.at(sputtered, (hist[rec], s[rec]), 1)
        reflected += int((leave & ion).sum())
        spent += E[leave].sum()
        back = above & ~leave
        z[back] *= -1
        u[back, 2] *= -1
        keep = ~leave
        s, E, z, u, ion, hist, lam = (q[keep] for q in (s, E, z, u, ion, hist, lam))
        if not E.size:
            break
        assert z.max() < edges[-1]                # nothing passes through
        side = rng.standard_normal(u.shape)
        side -= (side * u).sum(axis=1)[:, None] * u
        side /= np.sqrt((side**2).sum(axis=1))[:, None]
        p = lam * np.sqrt(rng.random(E.size) / np.pi)
        zp = z + p * side[:, 2]
        j = layer(zp)
        t = (rng.random(E.size) >= frac[j, 0]).astype(int)
        s2 = np.clip(lookup(TO_EPS[s, t] * E, p / SCREEN[s, t]), 0, 1)
        s2[zp < 0] = 0                            # no partner outside the solid
        T = GAMMA[s, t] * E * s2
        r = np.sqrt(s2)[:, None] * u + np.sqrt(1 - s2)[:, None] * side
        q = (np.sqrt(MASS[s] * E)[:, None] * u
             - np.sqrt(MASS[t] * T)[:, None] * r)
        q2 = (q**2).sum(axis=1)
        kin_error = max(kin_error, np.max(np.abs(q2 / MASS[s] - (E - T))))
        u = q / np.sqrt(np.maximum(q2, 1e-30))[:, None]
        E = np.maximum(E - T, 0.0)
        hit = T > cut
        spent += T[~hit].sum()
        np.add.at(net, (j[hit], t[hit]), -1)
        s = np.concatenate((s, t[hit]))
        E = np.concatenate((E, T[hit]))
        z = np.concatenate((z, zp[hit]))
        u = np.concatenate((u, r[hit]))
        ion = np.concatenate((ion, np.zeros(int(hit.sum()), bool)))
        hist = np.concatenate((hist, hist[hit]))
        stop = E <= cut
        np.add.at(net, (layer(z[stop]), s[stop]), 1)
        spent += E[stop].sum()
        keep = ~stop
        s, E, z, u, ion, hist = (x[keep] for x in (s, E, z, u, ion, hist))
    assert kin_error < 1e-8                       # momentum and energy agree
    assert abs(spent / supplied - 1) < 1e-9       # every eV is accounted for
    return net, sputtered, reflected


# ---------- layer operations ----------
def repair(a):
    """Cover an overdrawn species from the nearest layers; return amount moved."""
    moved = 0.0
    for i, j in np.argwhere(a < 0):
        need = -a[i, j]
        moved += need
        a[i, j] = 0
        for k in sorted(range(len(a)), key=lambda m: abs(m - i)):
            take = min(need, max(a[k, j], 0.0))
            a[k, j] -= take
            need -= take
            if need <= 0:
                break
        assert need < 1e-12
    return moved


def regrid(a, h0):
    a = a.copy()
    while True:
        h = a @ VOL
        thin = np.flatnonzero(h < 0.5 * h0)
        if thin.size:
            i = thin[0]
            k = i + 1 if i + 1 < len(a) else i - 1
            a[k] += a[i]
            a = np.delete(a, i, axis=0)
            continue
        thick = np.flatnonzero(h > 1.5 * h0)
        if thick.size:
            i = thick[0]
            a[i] *= 0.5
            a = np.insert(a, i, a[i], axis=0)
            continue
        return a


def titanium(depth, h0):
    a = np.zeros((int(round(depth / h0)), 2))
    a[:, 1] = h0 / V_TI
    return a


mixed = rng_test.uniform(0, 60, (40, 2))
tidy = regrid(mixed, H0)
assert np.allclose(mixed.sum(axis=0), tidy.sum(axis=0), rtol=1e-12)
assert np.all((tidy @ VOL >= 0.5 * H0) & (tidy @ VOL <= 1.5 * H0))

# ---------- swelling without erosion: layer edge against closed solution ----------
L_STOP, DOSE = 3.0, 300.0
a = titanium(30.0, H0)
for _ in range(3000):
    edge = np.concatenate(([0.0], np.cumsum(a @ VOL)))
    a[:, 0] += DOSE / 3000 * np.diff(1 - np.exp(-edge / L_STOP))
marker = np.sum((a @ VOL)[:6])
marker_exact = L_STOP * np.log(1 + np.expm1(6 * H0 / L_STOP)
                               * np.exp(V_O * DOSE / L_STOP))
assert abs(marker - marker_exact) < 1e-3          # first-order fluence steps
relaxed_density = a[0].sum() / (a[0] @ VOL)
rigid_density = 1 / V_TI + DOSE * (1 - np.exp(-H0 / L_STOP)) / H0

# ---------- steady erosion: layer algorithm against continuum solution ----------
Y_TOTAL, H_FINE, D_PHI = 3.0, 0.1, 0.2
a = titanium(70.0, H_FINE)
for step in range(6000):
    if step == 4000:
        height_mid = np.sum(a @ VOL)
    edge = np.concatenate(([0.0], np.cumsum(a @ VOL)))
    a[:, 0] += D_PHI * np.diff(1 - np.exp(-edge / L_STOP))
    a[0] -= D_PHI * Y_TOTAL * a[0] / a[0].sum()
    a = regrid(a, H_FINE)
h = a @ VOL
rate = (h.sum() - height_mid) / (2000 * D_PHI)
rate_exact = -V_TI * (Y_TOTAL - 1)
tail = np.exp(-(np.cumsum(h) - h / 2) / L_STOP)
n_exact = tail / (V_O * tail + V_TI * (Y_TOTAL - 1))
n_surface = 1 / (V_O + V_TI * (Y_TOTAL - 1))
profile_error = np.max(np.abs(a[:, 0] / h - n_exact)) / n_surface
assert abs(rate / rate_exact - 1) < 0.02          # merging makes the rate ripple
assert profile_error < 0.06                       # finite, well-mixed top layer


# ---------- full dynamic simulation ----------
def dynamic(n_steps, n_ions, seed):
    rng = np.random.default_rng(seed)
    a = titanium(DEPTH, H0)
    start = a.sum(axis=0)
    w = FLUENCE / (n_steps * n_ions)
    emitted, reflected, borrowed = np.zeros(2), 0, 0.0
    for _ in range(n_steps):
        net, sput, refl = cascade(a, n_ions, BINDING, rng)
        a = a + w * net
        borrowed += repair(a)
        a = regrid(a, H0)
        emitted += w * sput.sum(axis=0)
        reflected += refl
    reflected *= w
    change = a.sum(axis=0) - start
    ledger = np.array([FLUENCE - reflected, 0.0]) - emitted
    error = np.max(np.abs(change - ledger))
    assert error < 1e-8                           # each species separately
    shift = np.sum(a @ VOL) - DEPTH
    assert abs(shift - ledger @ VOL) < 1e-8
    return a, emitted, reflected, borrowed, change, shift, error


N_STEPS, N_IONS = 50, 100
final, emitted, reflected, borrowed, change, shift, ledger_error = dynamic(
    N_STEPS, N_IONS, 11)
coarse = dynamic(N_STEPS // 2, N_IONS, 12)
assert abs(coarse[4][0] - change[0]) < 0.04 * FLUENCE   # counting noise included
assert abs(coarse[5] - shift) < 0.15

h = final @ VOL
mid = np.cumsum(h) - h / 2
fraction = final[:, 0] / final.sum(axis=1)
density = final.sum(axis=1) / h
peak = int(np.argmax(fraction))
assert fraction[peak] < 2 / 3                     # below TiO2 composition

# ---------- yields of the fresh and altered target ----------
N_STATIC = 2000


def yields(a, binding, seed):
    y = cascade(a, N_STATIC, binding, np.random.default_rng(seed))[1]
    return y.mean(axis=0), y.std(axis=0, ddof=1) / np.sqrt(N_STATIC)


fresh, fresh_se = yields(titanium(DEPTH, H0), BINDING, 21)
old, old_se = yields(final, BINDING, 22)
weak, weak_se = yields(final, np.array([2.5, 5.0]), 23)
assert fresh[1] - old[1] > 2 * np.hypot(fresh_se[1], old_se[1])
assert weak[0] > old[0]

# ---------- sizes of neglected effects ----------
CURRENT = 1e-4                                    # A/cm^2 of O2+, rough
PRESSURE, T_ROOM = 1e-8, 300.0                    # Torr of O2, K
D_ZERO, Q_DIFF = 0.5, 2.1                         # cm^2/s, eV, rough
charge = FLUENCE * 1e14 / 2 * sc.e
time = charge / CURRENT
k_ev = sc.k / sc.e
diff_len = np.sqrt(2 * D_ZERO * np.exp(-Q_DIFF / (k_ev * T_ROOM)) * time) * 1e7
T_diff = Q_DIFF / (k_ev * np.log(2 * D_ZERO * time / (H0 * 1e-7) ** 2))
gas = (PRESSURE * sc.torr / np.sqrt(2 * np.pi * 2 * MASS[0] * sc.atomic_mass
                                    * sc.k * T_ROOM)) * 1e-4
gas_ratio = 2 * gas / (2 * CURRENT / sc.e)

print(f"Coulomb scattering error: {coulomb_error:.1e}")
print(f"screened sin^2(theta/2), integral / orbit: {integral_s2:.6f} / {orbit_s2:.6f}")
print(f"largest scattering-table error: {table_error:.1e}")
print(f"rough densities Ti, TiO2, lighter TiO2: {RHO_TI}, {RHO_OXIDE}, {RHO_LIGHT} g/cm^3")
print(f"atomic volumes O, Ti: {V_O:.5f}, {V_TI:.5f} nm^3")
print(f"swelling test: dose {DOSE:.0f} /nm^2, stopping length {L_STOP:.1f} nm")
print(f"marker from {6*H0:.1f} nm to, layers / formula: {marker:.4f} / {marker_exact:.4f} nm")
print(f"top-layer density, relaxed / rigid: {relaxed_density:.1f} / {rigid_density:.1f} /nm^3")
print(f"steady test: total yield {Y_TOTAL:.1f}, layer {H_FINE:.1f} nm, length {L_STOP:.1f} nm")
print(f"thickness rate, layers / formula: {rate:.5f} / {rate_exact:.5f} nm^3 per O")
print(f"steady surface O density, formula: {n_surface:.2f} /nm^3")
print(f"largest profile error / surface O density: {profile_error:.4f}")
print(f"energy per O atom: {ENERGY:.0f} eV; O2+ energy: {2*ENERGY/1000:.1f} keV")
print(f"surface barriers O, Ti: {BINDING[0]:.1f}, {BINDING[1]:.1f} eV")
print(f"O fluence: {FLUENCE:.0f} /nm^2 = {FLUENCE*1e14:.1e} /cm^2")
print(f"initial thickness, nominal layer: {DEPTH:.1f}, {H0:.1f} nm")
print(f"fluence steps, histories per step: {N_STEPS}, {N_IONS}")
print(f"weight of one history: {FLUENCE/(N_STEPS*N_IONS):.3f} /nm^2")
print(f"O reflected: {reflected:.2f} /nm^2")
print(f"O sputtered: {emitted[0]:.2f} /nm^2")
print(f"O retained: {change[0]:.2f} /nm^2")
print(f"Ti sputtered: {emitted[1]:.2f} /nm^2")
print(f"largest species-ledger error: {ledger_error:.1e} /nm^2")
print(f"overdraft moved between layers: {borrowed:.3f} /nm^2")
print(f"swelling by retained O: {V_O*change[0]:.3f} nm")
print(f"recession by lost Ti: {V_TI*emitted[1]:.3f} nm")
print(f"net thickness change: {shift:.3f} nm")
print(f"doubled fluence step: O retained {coarse[4][0]:.2f} /nm^2, change {coarse[5]:.3f} nm")
for i in range(0, 16, 2):
    print(f"depth {mid[i]:.2f} nm: O fraction {fraction[i]:.3f}, density {density[i]:.1f} /nm^3")
print(f"peak O fraction: {fraction[peak]:.3f} at {mid[peak]:.2f} nm; TiO2 has {2/3:.3f}")
print(f"density range: {density.min():.1f} to {density.max():.1f} /nm^3")
print(f"histories per static yield: {N_STATIC}")
print(f"Ti yield, fresh target: {fresh[1]:.3f} +- {fresh_se[1]:.3f} per O")
print(f"Ti yield, altered target: {old[1]:.3f} +- {old_se[1]:.3f} per O")
print(f"O yield, altered target: {old[0]:.3f} +- {old_se[0]:.3f} per O")
print(f"O yield, O barrier 2.5 eV: {weak[0]:.3f} +- {weak_se[0]:.3f} per O")
print(f"thickness change with lighter oxide: {shift+(V_O_LIGHT-V_O)*change[0]:.3f} nm")
print(f"thickness change if O takes no volume: {shift-V_O*change[0]:.3f} nm")
print(f"O2+ charge dose: {charge*1e6:.0f} uC/cm^2; current {CURRENT*1e3:.1f} mA/cm^2")
print(f"exposure time: {time:.2f} s")
print(f"rough diffusion inputs: D0 {D_ZERO} cm^2/s, activation {Q_DIFF} eV")
print(f"thermal diffusion length at {T_ROOM:.0f} K: {diff_len:.1e} nm")
print(f"temperature for diffusion over one layer: {T_diff:.0f} K")
print(f"gas O / beam O arrival at {PRESSURE:.0e} Torr: {gas_ratio:.4f}")
print("done: every assertion held")
```

Running it gives:

```
Coulomb scattering error: 3.6e-14
screened sin^2(theta/2), integral / orbit: 0.426939 / 0.426939
largest scattering-table error: 2.7e-04
rough densities Ti, TiO2, lighter TiO2: 4.5, 4.2, 3.9 g/cm^3
atomic volumes O, Ti: 0.00696, 0.01766 nm^3
swelling test: dose 300 /nm^2, stopping length 3.0 nm
marker from 3.0 nm to, layers / formula: 4.4754 / 4.4754 nm
top-layer density, relaxed / rigid: 96.9 / 148.7 /nm^3
steady test: total yield 3.0, layer 0.1 nm, length 3.0 nm
thickness rate, layers / formula: -0.03533 / -0.03533 nm^3 per O
steady surface O density, formula: 23.65 /nm^3
largest profile error / surface O density: 0.0168
energy per O atom: 1000 eV; O2+ energy: 2.0 keV
surface barriers O, Ti: 5.0, 5.0 eV
O fluence: 100 /nm^2 = 1.0e+16 /cm^2
initial thickness, nominal layer: 20.0, 0.5 nm
fluence steps, histories per step: 50, 100
weight of one history: 0.020 /nm^2
O reflected: 13.20 /nm^2
O sputtered: 8.98 /nm^2
O retained: 77.82 /nm^2
Ti sputtered: 61.28 /nm^2
largest species-ledger error: 2.1e-13 /nm^2
overdraft moved between layers: 0.000 /nm^2
swelling by retained O: 0.541 nm
recession by lost Ti: 1.082 nm
net thickness change: -0.541 nm
doubled fluence step: O retained 77.68 /nm^2, change -0.529 nm
depth 0.28 nm: O fraction 0.208, density 64.8 /nm^3
depth 1.05 nm: O fraction 0.225, density 65.5 /nm^3
depth 1.74 nm: O fraction 0.238, density 66.2 /nm^3
depth 2.82 nm: O fraction 0.232, density 65.9 /nm^3
depth 3.94 nm: O fraction 0.166, density 63.0 /nm^3
depth 4.94 nm: O fraction 0.108, density 60.6 /nm^3
depth 5.76 nm: O fraction 0.092, density 60.0 /nm^3
depth 6.95 nm: O fraction 0.038, density 58.0 /nm^3
peak O fraction: 0.252 at 0.73 nm; TiO2 has 0.667
density range: 56.6 to 66.8 /nm^3
histories per static yield: 2000
Ti yield, fresh target: 0.711 +- 0.027 per O
Ti yield, altered target: 0.527 +- 0.021 per O
O yield, altered target: 0.180 +- 0.010 per O
O yield, O barrier 2.5 eV: 0.327 +- 0.015 per O
thickness change with lighter oxide: -0.447 nm
thickness change if O takes no volume: -1.082 nm
O2+ charge dose: 801 uC/cm^2; current 0.1 mA/cm^2
exposure time: 8.01 s
rough diffusion inputs: D0 0.5 cm^2/s, activation 2.1 eV
thermal diffusion length at 300 K: 6.5e-11 nm
temperature for diffusion over one layer: 683 K
gas O / beam O arrival at 1e-08 Torr: 0.0057
done: every assertion held
```
